# Thermopower of graphene from the hydrodynamic to the impurity-dominated limit: a numerical check

```python
"""Thermopower of graphene between the hydrodynamic and impurity limits.

Result under test: with momentum-conserving electron collisions (rate gamma)
and elastic impurities (transport rate Gamma(e)), the thermopower S obeys
  q T S + mu = (K1 + gamma K1 K2/D) / (K0 + gamma K1^2/D),
  K_j = <e^j g>, D = <e^2 Gamma g>, g = 1/(gamma + Gamma),
where <X> is the integral of |e| (-df/de) X over both Dirac bands.
Strong electron collisions give S = s/(n q), s = entropy density and
n = electron minus hole density; gamma = 0 gives the averaged Mott value.

Internal units: kB T = 1, Gamma(mu) = 1, S in kB/q; eta = mu/(kB T).
The impurity law is Gamma = (|e|/eta)^(-m), so the lifetime grows as |e|^m.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.special import expit, xlogy


def minus_fermi_slope(x):
    return expit(x) * expit(-x)


def energy_grid(eta):
    """Energies and weights |e| (-df/de) de, with panels split at e = 0."""
    low, high = eta - 45.0, eta + 45.0
    pieces = [(low, high)] if low >= 0 else [(low, 0.0), (0.0, high)]
    x, w = np.polynomial.legendre.leggauss(16)
    energies, weights = [], []
    for start, stop in pieces:
        edges = np.linspace(start, stop, 25)
        for a, b in zip(edges[:-1], edges[1:]):
            energies.append(0.5 * (b - a) * x + 0.5 * (a + b))
            weights.append(0.5 * (b - a) * w)
    e = np.concatenate(energies)
    return e, np.concatenate(weights) * abs(e) * minus_fermi_slope(e - eta)


def formula_thermopower(eta, m, gamma):
    e, w = energy_grid(eta)
    rate = (abs(e) / eta) ** (-m)
    g = 1 / (gamma + rate)
    k0, k1, k2 = [np.sum(w * e**j * g) for j in range(3)]
    d = np.sum(w * e**2 * rate * g)
    return (k1 + gamma * k1 * k2 / d) / (k0 + gamma * k1**2 / d) - eta


def density_and_entropy(eta):
    """Net density and entropy from occupations, without the factor in nu."""
    top = eta + 50.0

    def integral(function, upper, peak=None):
        points = None if peak is None else [peak]
        return quad(function, 0, upper, points=points, limit=200,
                    epsabs=1e-12, epsrel=1e-11)[0]

    def mixing(x):
        f, h = expit(-x), expit(x)
        return -xlogy(f, f) - xlogy(h, h)

    electrons = integral(lambda e: e * expit(eta - e), top, eta)
    holes = integral(lambda e: e * expit(-e - eta), 50.0)
    entropy = (integral(lambda e: e * mixing(e - eta), top, eta)
               + integral(lambda e: e * mixing(-e - eta), 50.0))
    return electrons - holes, entropy


def kinetic_thermopower(eta, m, gamma, keep_momentum=True):
    """Solve the single-rate two-band kinetic model on a momentum-angle grid."""
    n_k, n_angle = 44, 6
    x, wx = np.polynomial.legendre.leggauss(n_k)
    k_max = eta + 32.0
    k_nodes, k_weights = 0.5 * k_max * (x + 1), 0.5 * k_max * wx
    angles = 2 * np.pi * np.arange(n_angle) / n_angle
    band, k, angle = [a.ravel() for a in np.meshgrid(
        [1.0, -1.0], k_nodes, angles, indexing="ij")]
    measure = np.tile(np.repeat(k_weights, n_angle), 2) * k
    energy = band * k
    root = np.sqrt(measure * minus_fermi_slope(energy - eta))
    velocity_x = band * np.cos(angle)
    # Elastic scattering with the chiral overlap factor 1 + cos(angle change).
    change = angles[:, None] - angles[None, :]
    kernel = 2 * (1 + np.cos(change)) / n_angle
    angular = np.diag(kernel.sum(axis=1)) - kernel
    shell_rates = np.tile((k_nodes / eta) ** (-m), 2)
    operator = np.kron(np.diag(shell_rates), angular)
    # Electron collisions relax everything except the conserved quantities.
    conserved = [np.ones_like(k), energy]
    if keep_momentum:
        conserved += [k * np.cos(angle), k * np.sin(angle)]
    basis, _ = np.linalg.qr(np.array(conserved).T * root[:, None])
    operator = operator + gamma * (np.eye(k.size) - basis @ basis.T)
    drives = np.array([root * velocity_x,
                       root * velocity_x * (energy - eta)]).T
    response = np.linalg.lstsq(operator, drives, rcond=None)[0]
    current_field, current_heat = (root * velocity_x) @ response
    return current_heat / current_field


# Worked example: round model parameters.
temperature = 200.0
mu_mev = 50.0
velocity = 1.0e6
kt_mev = const.k * temperature / const.e * 1e3
eta = mu_mev / kt_mev
to_uv = -const.k / const.e * 1e6  # electrons: q = -e
density, entropy = density_and_entropy(eta)
hydro = entropy / density

# Thermodynamic identities, from occupations and from slope averages.
for test_eta in (0.4, eta, 8.0):
    n_test, s_test = density_and_entropy(test_eta)
    e, w = energy_grid(test_eta)
    assert np.isclose(np.sum(w * e), 2 * n_test, rtol=1e-8)
    assert np.isclose(np.sum(w * e**2), 2 * (s_test + test_eta * n_test),
                      rtol=1e-8)

# Closed formula against a grid solution of the same single-rate model:
# this tests the algebra and angular reduction, not the collision model.
largest_error = 0.0
for m in (1, 0, -1):
    for gamma in (0.0, 0.5, 3.0, 20.0):
        difference = abs(kinetic_thermopower(eta, m, gamma)
                         - formula_thermopower(eta, m, gamma))
        largest_error = max(largest_error, difference)
assert largest_error < 1e-4  # finite momentum grid

# Hydrodynamic limit for all impurity laws, with entropy from its definition.
for m in (1, 0, -1):
    assert np.isclose(formula_thermopower(eta, m, 1e6), hydro, rtol=1e-4)

# The same limit for a random momentum-conserving collision operator.
e, w = energy_grid(eta)
root = np.sqrt(w)
rng = np.random.default_rng(4)
random_part = rng.normal(size=(e.size, e.size))
positive = random_part @ random_part.T / e.size + np.eye(e.size)
momentum = root * e / np.linalg.norm(root * e)
remove = np.eye(e.size) - np.outer(momentum, momentum)
collisions = remove @ positive @ remove
solution = np.linalg.solve(1e6 * collisions + np.diag(abs(e) / eta),
                           np.array([root, root * (e - eta)]).T)
currents = root @ solution
random_limit = currents[1] / currents[0]
assert np.isclose(random_limit, hydro, rtol=1e-3)

# Without momentum conservation the strong-collision limit depends on how the
# collision rate varies with energy; a constant rate misses the entropy value.
no_momentum = kinetic_thermopower(eta, -1, 1e3, keep_momentum=False)
assert abs(no_momentum / hydro - 1) > 0.2
assert np.isclose(no_momentum, formula_thermopower(eta, 0, 0.0), rtol=0.02)

# Low-temperature weighted mean: its error must fall as (kB T/mu)^2.
def low_temperature_mean(eta, m, gamma):
    unit = np.pi**2 / (3 * eta)
    return (gamma * 2 * unit + (1 + m) * unit) / (gamma + 1)


for m in (1, 0, -1):
    for gamma in (0.3, 1.0, 4.0):
        errors = [abs(formula_thermopower(h, m, gamma)
                      / low_temperature_mean(h, m, gamma) - 1)
                  for h in (100.0, 200.0)]
        assert errors[0] < 0.01
        assert errors[1] < 0.3 * errors[0] + 1e-8

# Constant impurity rate: the crossover rate gives the exact midpoint.
def crossover_rate(eta):
    e, w = energy_grid(eta)
    return np.sum(w) * np.sum(w * e**2) / np.sum(w * e) ** 2


gamma_star = crossover_rate(eta)
midpoint = 0.5 * (hydro + formula_thermopower(eta, 0, 0.0))
assert gamma_star > 1
assert np.isclose(kinetic_thermopower(eta, 0, gamma_star), midpoint, rtol=1e-4)

# Unscreened charged impurities (m = 1): the limits differ only by the
# valence-band part. Screening lowers m near mu and separates them further.
gaps = []
for test_eta in (6.0, 12.0):
    n_test, s_test = density_and_entropy(test_eta)
    gaps.append(s_test / n_test - formula_thermopower(test_eta, 1, 0.0))
assert gaps[0] > gaps[1] > 0 and gaps[1] / gaps[0] < np.exp(-5)
# Lifetime proportional to 1/|e|: the impurity limit vanishes.
assert abs(formula_thermopower(eta, -1, 0.0)) < 1e-9

# Neutrality: entropy per carrier diverges while the thermopower vanishes.
n_test, s_test = density_and_entropy(1e-3)
assert s_test / n_test > 1000
assert abs(formula_thermopower(1e-3, 0, 10.0)) < 0.05
assert np.isclose(kinetic_thermopower(0.1, 0, 10.0),
                  formula_thermopower(0.1, 0, 10.0), rtol=1e-3)

hbar_v = const.hbar * velocity
density_si = 2 / np.pi * (const.k * temperature / hbar_v) ** 2 * density
print(f"temperature = {temperature:.0f} K")
print(f"chemical potential = {mu_mev:.0f} meV")
print(f"Dirac velocity = {velocity:.1e} m/s")
print(f"kB T = {kt_mev:.3f} meV")
print(f"mu/(kB T) = {eta:.4f} (dimensionless)")
print(f"net density = {density_si * 1e-16:.4f} x 10^12 cm^-2")
print(f"entropy per net carrier = {hydro:.4f} kB")
print(f"kB/e = {-to_uv:.3f} uV/K")
print(f"hydrodynamic S = {hydro * to_uv:.2f} uV/K")
print(f"random collision operator: S = {random_limit * to_uv:.2f} uV/K")
print(f"no momentum conservation, constant gamma: S = {no_momentum * to_uv:.2f} uV/K")
print(f"crossover gamma*/Gamma, m=0 = {gamma_star:.4f} (dimensionless)")
print(f"S at that crossover = {midpoint * to_uv:.2f} uV/K")
print(f"largest formula-kinetic gap = {largest_error:.1e} kB/e")
print("S in uV/K; columns: gamma/Gamma(mu), m=1, m=0, m=-1")
for gamma in (0.0, 0.1, 0.3, 1.0, 3.0, 10.0, 100.0):
    row = [formula_thermopower(eta, m, gamma) * to_uv for m in (1, 0, -1)]
    print(f"{gamma:6.1f} " + " ".join(f"{value:9.2f}" for value in row))
print("low-temperature Mott formula at mu = 50 meV, S in uV/K")
for m in (1, 0, -1):
    print(f"m={m:2d}: {low_temperature_mean(eta, m, 0.0) * to_uv:.2f}")

mu_high = 300.0
eta_high = mu_high / kt_mev
print(f"degenerate case: mu = {mu_high:.0f} meV, mu/(kB T) = {eta_high:.3f}")
print("gamma = Gamma(mu); columns: m, full S, weighted mean (uV/K)")
for m in (1, 0, -1):
    full = formula_thermopower(eta_high, m, 1.0) * to_uv
    mean = low_temperature_mean(eta_high, m, 1.0) * to_uv
    print(f"{m:2d} {full:9.3f} {mean:9.3f}")

print("towards neutrality, m=0, gamma/Gamma = 10, T = 200 K")
print("columns: mu/(kB T), gamma*/Gamma, S, -s/(n e) (S in uV/K)")
for test_eta in (2.0, 1.0, 0.5, 0.1):
    n_test, s_test = density_and_entropy(test_eta)
    value = formula_thermopower(test_eta, 0, 10.0) * to_uv
    print(f"{test_eta:4.1f} {crossover_rate(test_eta):9.3f} "
          f"{value:9.2f} {s_test / n_test * to_uv:10.2f}")
print("all good")
```

Output:

```
temperature = 200 K
chemical potential = 50 meV
Dirac velocity = 1.0e+06 m/s
kB T = 17.235 meV
mu/(kB T) = 2.9011 (dimensionless)
net density = 0.2507 x 10^12 cm^-2
entropy per net carrier = 1.7732 kB
kB/e = 86.173 uV/K
hydrodynamic S = -152.80 uV/K
random collision operator: S = -152.80 uV/K
no momentum conservation, constant gamma: S = -79.06 uV/K
crossover gamma*/Gamma, m=0 = 1.2238 (dimensionless)
S at that crossover = -115.97 uV/K
largest formula-kinetic gap = 1.0e-08 kB/e
S in uV/K; columns: gamma/Gamma(mu), m=1, m=0, m=-1
   0.0   -140.52    -79.14      0.00
   0.1   -141.65    -84.70    -18.40
   0.3   -143.31    -93.64    -37.17
   1.0   -146.38   -112.26    -69.79
   3.0   -149.32   -131.46   -104.15
  10.0   -151.41   -144.77   -132.28
 100.0   -152.64   -151.91   -150.33
low-temperature Mott formula at mu = 50 meV, S in uV/K
m= 1: -195.44
m= 0: -97.72
m=-1: -0.00
degenerate case: mu = 300 meV, mu/(kB T) = 17.407
gamma = Gamma(mu); columns: m, full S, weighted mean (uV/K)
 1   -32.224   -32.573
 0   -24.213   -24.430
-1   -16.117   -16.287
towards neutrality, m=0, gamma/Gamma = 10, T = 200 K
columns: mu/(kB T), gamma*/Gamma, S, -s/(n e) (S in uV/K)
 2.0     1.444   -186.79    -201.30
 1.0     2.851   -293.30    -357.14
 0.5     8.680   -384.86    -683.66
 0.1   195.965   -171.54   -3364.73
all good
```
